# A charge-conserving monolayer transistor model from subthreshold to degeneracy: a program that tests the result

```python
# Charge-based model of a monolayer field-effect transistor.
# Result under test: with u = (electron charge per area)/Qc at source (us) and drain (ud),
#   current = mu W/L phi Qc (us-ud) M,  M = mean over u of  w(u) = c u + u/(1-exp(-u)),
# and terminal charges weighted by position have closed, nonsingular capacitances.
# phi = kT/q, C_q = q^2 * density of states, Qc = C_q phi, c = C_q/C_ox.
# Gate voltage is counted from the point where an empty channel has its band edge
# at the zero-volt Fermi level. Matrix order: gate, source, drain. SI units inside.
import numpy as np
from types import SimpleNamespace
from scipy import constants as K, integrate, optimize, special
from numpy.polynomial import legendre

q, kB, hbar = K.e, K.k, K.hbar
T0, mass, degeneracy = 300.0, 0.5 * K.m_e, 4        # spin 2 x valley 2
k_ox, t_ox, mu, L, W = 16.0, 4e-9, 50e-4, 500e-9, 1e-6
VG_ON, VD_ON = 1.0, 0.5
C_ox = k_ox * K.epsilon_0 / t_ox
dos = degeneracy * mass / (2 * np.pi * hbar**2)
C_q = q**2 * dos
c = C_q / C_ox
phi = kB * T0 / q
Qc = C_q * phi
area = W * L

# Gauss rule on 0..1 and matrix giving the integral from each node to 1
n_nodes = 12
t_nodes, g_nodes = legendre.leggauss(n_nodes)
s, g = (t_nodes + 1) / 2, g_nodes / 2
P = legendre.legvander(t_nodes, n_nodes)
P_lower = np.hstack([P[:, :1], P[:, :n_nodes - 1]])
tail = 0.5 * (P_lower - P[:, 1:]) @ (P[:, :n_nodes].T * g)


def density(v, steps=14):
    """Reduced charge u at reduced gate-to-channel voltage v, by monotone Newton."""
    eta = np.array(v, dtype=float)
    for _ in range(steps):
        eta = eta - (eta + c * np.logaddexp(0, eta) - v) / (1 + c * special.expit(eta))
    return np.logaddexp(0, eta)


def weight(u):
    return c * u - u / np.expm1(-u)


def voltage_of(u):
    """Gate voltage that gives reduced charge u where the channel is at zero volt."""
    return phi * (c * u + np.log(np.expm1(u)))


def transistor(Vg, Vs, Vd, T=T0):
    ph = kB * T / q
    Q_unit = C_q * ph
    us, ud = density((Vg - Vs) / ph), density((Vg - Vd) / ph)
    u = ud + (us - ud) * s
    w = weight(u)
    M = g @ w
    xi = tail @ w / M
    p = g * w / M
    total, drain = p @ u, p @ (u * xi)
    cross = p @ (s * (1 - 2 * xi))
    inner = area * C_q / M * np.array(
        [[2 * us * (p @ ((1 - s) * (1 - xi))), ud * cross],
         [us * cross, 2 * ud * (p @ (s * xi))]])
    rows = np.column_stack([-inner.sum(axis=1), inner])
    cap = np.vstack([-rows.sum(axis=0), rows])
    return SimpleNamespace(
        us=us, ud=ud, M=M, I=mu * W / L * ph * Q_unit * (us - ud) * M,
        charge=area * Q_unit * np.array([total, drain - total, -drain]),
        cap=cap, cond=mu * W / L * Q_unit * np.array([us - ud, -us, ud]))


# --- band filling from the momentum-space definition, and the Einstein ratio
def filling(eta):
    k0_sq = 2 * mass * kB * T0 / hbar**2
    val = integrate.quad(lambda k: k * special.expit(eta - k * k), 0, 9,
                         epsabs=0, epsrel=1e-11, limit=200)[0]
    return degeneracy * k0_sq / (2 * np.pi) * val


for eta in (-5.0, 0.0, 3.0):
    u_here = np.logaddexp(0, eta)
    assert abs(q * filling(eta) / (Qc * u_here) - 1) < 1e-8
    slope = (filling(eta + 1e-3) - filling(eta - 1e-3)) / 2e-3
    assert abs(filling(eta) / slope / (-u_here / np.expm1(-u_here)) - 1) < 1e-5


# --- gate balance solved in volts by bracketing; current by integration over V
def charge_by_bracketing(Vg, V):
    sheet = lambda psi: Qc * np.logaddexp(0, (psi - V) / phi)
    psi = optimize.brentq(lambda y: sheet(y) - C_ox * (Vg - y), -3, Vg + 1e-3,
                          xtol=1e-15, rtol=1e-15)
    return sheet(psi)


for Vg in (-0.3, 0.1, 1.0):
    for V in (0.0, 0.3):
        assert abs(Qc * density((Vg - V) / phi) / charge_by_bracketing(Vg, V) - 1) < 1e-9
    direct = mu * W / L * integrate.quad(lambda V: charge_by_bracketing(Vg, V), 0, VD_ON,
                                         epsabs=0, epsrel=1e-9, limit=200)[0]
    assert abs(transistor(Vg, 0, VD_ON).I / direct - 1) < 1e-7

v_range = np.linspace(-20, 80, 2001)
u_final = density(v_range, 40)
newton_steps = next(k for k in range(1, 40)
                    if np.max(abs(density(v_range, k) / u_final - 1)) < 1e-11)
assert newton_steps <= 14


# --- dilogarithm primitive of w, and the drain charge by adaptive integration
def primitive(u):
    z = np.exp(-u)
    return (1 + c) * u**2 / 2 + np.pi**2 / 6 + u * np.log1p(-z) - special.spence(1 - z)


for Vg in (0.3, 1.0, 2.0):
    m = transistor(Vg, 0, VD_ON)
    span = primitive(m.us) - primitive(m.ud)
    assert abs(m.I / (mu * W / L * phi * Qc * span) - 1) < 1e-9
    qd = integrate.quad(lambda u: u * weight(u) * (primitive(m.us) - primitive(u)),
                        m.ud, m.us, epsabs=0, epsrel=1e-11)[0] / span**2
    assert abs(-m.charge[2] / (area * Qc * qd) - 1) < 1e-8

# --- mean current depends on end values only, for an arbitrary nonsteady profile
x_fine = np.linspace(0, 1, 20001)
V_any = VD_ON * x_fine + 0.1 * np.sin(3 * np.pi * x_fine)
mean_I = mu * W / L * Qc * np.trapezoid(density((VG_ON - V_any) / phi), V_any) \
    if hasattr(np, "trapezoid") else \
    mu * W / L * Qc * np.trapz(density((VG_ON - V_any) / phi), V_any)
on = transistor(VG_ON, 0, VD_ON)
assert abs(mean_I / on.I - 1) < 1e-6

# --- all derivatives against finite differences; terminal exchange
step = 1e-5
for bias in ((-0.3, 0, 0.5), (0.1, 0, 0.05), (0.5, 0, 0), (1, 0, 0.5), (1, 0.4, 0)):
    bias = np.array(bias, dtype=float)
    m = transistor(*bias)
    cap_fd, cond_fd = np.zeros((3, 3)), np.zeros(3)
    for j in range(3):
        e = step * np.eye(3)[j]
        hi, lo = transistor(*(bias + e)), transistor(*(bias - e))
        cap_fd[:, j] = (hi.charge - lo.charge) / (2 * step)
        cond_fd[j] = (hi.I - lo.I) / (2 * step)
    assert np.max(abs(cap_fd - m.cap)) < 1e-6 * np.max(abs(m.cap))
    assert np.max(abs(cond_fd - m.cond)) < 1e-6 * np.max(abs(m.cond))
    swapped = transistor(bias[0], bias[2], bias[1])
    assert abs(swapped.charge[1] / m.charge[2] - 1) < 1e-9

# --- no kink of the capacitances at zero drain bias
h = 1e-4
cm, c0, cp = (transistor(0.1, 0, d).cap for d in (-h, 0.0, h))
slope_left, slope_right = (c0 - cm) / h, (cp - c0) / h
kink = np.max(abs(slope_right - slope_left)) / np.max(abs(slope_right))
assert kink < 0.02


# --- finite-volume continuity equation: steady state and complex admittance
class DiscreteChannel:
    def __init__(self, Vg, Vs, Vd, cells=300):
        self.n, self.dx, self.vg = cells, 1 / cells, Vg / phi
        self.vol = np.full(cells + 1, self.dx)
        self.vol[[0, -1]] /= 2
        V = np.linspace(Vs, Vd, cells + 1) / phi
        for _ in range(20):
            self.assemble(V)
            change = np.linalg.solve(self.K[1:-1, 1:-1], self.r[1:-1])
            V[1:-1] -= change
        assert np.max(abs(change)) < 1e-8
        self.assemble(V)

    def assemble(self, V):
        u = density(self.vg - V)
        k = 1 / (c - 1 / np.expm1(-u))
        um, dV = (u[1:] + u[:-1]) / 2, np.diff(V)
        J = um * dV / self.dx
        left = (-k[:-1] * dV / 2 - um) / self.dx
        right = (-k[1:] * dV / 2 + um) / self.dx
        i = np.arange(self.n)
        A = np.zeros((self.n + 1, self.n + 1))
        A[i, i] += left
        A[i, i + 1] += right
        A[i + 1, i] -= left
        A[i + 1, i + 1] -= right
        r = np.zeros(self.n + 1)
        r[:-1] += J
        r[1:] -= J
        self.K, self.r, self.k, self.u, self.J = A, r, k, u, J

    def admittance(self, omega):
        A = self.K - 1j * omega * np.diag(self.vol * self.k)
        b, i = [0, self.n], np.arange(1, self.n)
        return -(A[np.ix_(b, b)] - A[np.ix_(b, i)]
                 @ np.linalg.solve(A[np.ix_(i, i)], A[np.ix_(i, b)]))


chan = DiscreteChannel(VG_ON, 0, VD_ON)
x_nodes = np.linspace(0, 1, chan.n + 1)
assert abs(-area * Qc * np.sum(chan.vol * x_nodes * chan.u) / on.charge[2] - 1) < 1e-4
w_low = 0.1
Y = chan.admittance(w_low)
cap_pde = area * C_q * Y.imag / w_low
cond_pde = mu * W / L * Qc * Y.real
pde_error = np.max(abs(cap_pde / on.cap[1:, 1:] - 1))
assert pde_error < 1e-3
assert np.max(abs(cond_pde[1] / on.cond[1:] - 1)) < 1e-3
f_T = on.cond[0] / (2 * np.pi * on.cap[0, 0])
time_unit = L**2 / (mu * phi)


def quasi_static_error(freq):
    full = -chan.admittance(2 * np.pi * freq * time_unit)[1].sum() * mu * W / L * Qc
    return abs((on.cond[0] + 2j * np.pi * freq * on.cap[2, 0]) / full - 1)


# --- closed voltage loop: true drain charge against a reciprocal gate-drain capacitor
# alone, which also leaves out the source-drain coupling
tl, gl = legendre.leggauss(120)
corners = [(-0.2, 0.0), (1.0, 0.0), (1.0, 0.5), (-0.2, 0.5), (-0.2, 0.0)]
loop_true = loop_reciprocal = 0.0
for (ga, da), (gb, db) in zip(corners[:-1], corners[1:]):
    for t, gw in zip((tl + 1) / 2, gl / 2):
        C = transistor(ga + (gb - ga) * t, 0, da + (db - da) * t).cap
        loop_true += gw * (C[2, 0] * (gb - ga) + C[2, 2] * (db - da))
        loop_reciprocal += gw * C[0, 2] * ((gb - ga) - (db - da))
assert abs(loop_true) < 1e-6 * on.charge[0]
assert abs(loop_reciprocal) > 1e-2 * on.charge[0]


# --- subthreshold to degeneracy: swing law, limits, Boltzmann comparison
def boltzmann(Vg, Vd):
    us, ud = (special.lambertw(c * np.exp((Vg - V) / phi)).real / c for V in (0, Vd))
    M = 1 + c * (us + ud) / 2
    return mu * W / L * phi * Qc * (us - ud) * M, M


table = []
for Vg in (-0.3, -0.1, 0.0, 0.2, 0.5, 1.0):
    m = transistor(Vg, 0, VD_ON)
    swing = np.log(10) * phi * m.M
    hi, lo = transistor(Vg + 1e-5, 0, VD_ON).I, transistor(Vg - 1e-5, 0, VD_ON).I
    assert abs(2e-5 / np.log10(hi / lo) / swing - 1) < 1e-6
    I_b, M_b = boltzmann(Vg, VD_ON)
    table.append((Vg, m.us * Qc / q * 1e-4, m.I * 1e6, swing * 1e3,
                  np.log(10) * phi * M_b * 1e3, I_b / m.I, -m.us / np.expm1(-m.us)))
V_charging, V_degenerate = voltage_of(1 / c), voltage_of(1.0)
M_charging = transistor(V_charging, 0, VD_ON).M
assert abs(boltzmann(V_charging, VD_ON)[1] / M_charging - 1) < 0.03
low = transistor(-0.3, 0, 0)
assert abs(low.cap[0, 0] / (area * Qc * low.us / phi) - 1) < 1e-3
C_series = C_ox * C_q / (C_ox + C_q)
assert abs(transistor(5.0, 0, 0).cap[0, 0] / (area * C_series) - 1) < 1e-4

# --- sizes of neglected effects, from rough typical inputs
v_sat, R_contact, D_it = 3e4, 500.0, 1e16           # m/s, ohm per contact, 1/(eV m^2)
I_vsat = on.I / (1 + mu * VD_ON / (v_sat * L))
assert W * Qc * on.ud * v_sat > I_vsat
field = lambda x, V: I_vsat / (mu * (W * Qc * density((VG_ON - V) / phi) - I_vsat / v_sat))
V_end = integrate.solve_ivp(field, (0, L), [0.0], rtol=1e-9, atol=1e-11).y[0, -1]
assert abs(V_end - VD_ON) < 1e-5
I_contact = optimize.brentq(
    lambda I: transistor(VG_ON, I * R_contact, VD_ON - I * R_contact).I - I, 0, on.I)
eta_on = np.log(np.expm1(on.us))
upper_offset, dos_ratio = 0.2, (6 * 0.7) / (2 * 0.5)
upper_share = dos_ratio * np.logaddexp(0, eta_on - upper_offset / phi) / on.us
R_heat = 90e-9 / 1.4 + 1 / 1.5e7                    # 90 nm SiO2 plus interface, K m^2/W
heating = on.I * VD_ON / area * R_heat
T_hot = 358.0
leak_ratio = transistor(-0.3, 0, VD_ON, T_hot).I / transistor(-0.3, 0, VD_ON).I
free_path = 2 * mu * phi / np.sqrt(2 * kB * T0 / (np.pi * mass))
# Thin-oxide formula, too short for this oxide: the slowest Laplace mode decays over
# about 2.9 nm, or about 29 nm with field in the lower SiO2.
scale_length = np.sqrt(15 / k_ox * 0.65e-9 * t_ox)
barrier = 0.3
L_tunnel = barrier / phi * hbar / (2 * np.sqrt(2 * mass * barrier * q))


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


print(f"inputs: mass {mass/K.m_e:g} m_e, degeneracy {degeneracy}, T {T0:g} K, k_ox {k_ox:g}, "
      f"t_ox {t_ox*1e9:g} nm")
print(f"inputs: mobility {mu*1e4:g} cm2/Vs, L {L*1e9:g} nm, W {W*1e6:g} um, "
      f"on bias Vg {VG_ON:g} V, Vd {VD_ON:g} V")
show("thermal voltage", phi * 1e3, "mV")
show("oxide capacitance", C_ox * 100, "uF/cm2")
show("quantum capacitance C_q", C_q * 100, "uF/cm2")
show("ratio c = C_q/C_ox", c)
show("charge unit Qc", Qc * 100, "uC/cm2")
show("density unit Qc/q", Qc / q * 1e-4, "1/cm2")
show("series capacitance of oxide and C_q", C_series * 100, "uF/cm2")
print(f"Newton steps for 1e-11 relative accuracy: {newton_steps}; Gauss nodes: {n_nodes}")
show("gate voltage where u = 1/c (charging)", V_charging, "V")
show("gate voltage where u = 1 (degeneracy)", V_degenerate, "V")
print("Vg[V] | n_source[1/cm2] | I[uA] | swing[mV/dec] | Boltzmann swing[mV/dec] | "
      "Boltzmann I / I | (D/mu)/phi at source")
for row in table:
    print(f"{row[0]:5.2f} | {row[1]:.4e} | {row[2]:.4e} | {row[3]:.2f} | {row[4]:.2f} | "
          f"{row[5]:.4f} | {row[6]:.4f}")
print(f"on state: u_source {on.us:.5f}, u_drain {on.ud:.5f}, M {on.M:.4f}")
print(f"on charges gate, source, drain: {np.round(on.charge*1e15, 4)} fC")
print(f"on conductances dI/dVg, dI/dVs, dI/dVd: {np.round(on.cond*1e6, 3)} uS")
for name, line in zip(("gate", "source", "drain"), on.cap):
    print(f"on capacitances, {name} row (by Vg, Vs, Vd): {np.round(line*1e15, 4)} fF")
show("C_DS/C_SD from continuity equation", cap_pde[1, 0] / cap_pde[0, 1])
show("Q_source/Q_drain density ratio", on.us / on.ud)
show("largest relative capacitance gap, model to continuity equation", pde_error)
show("relative slope jump of capacitances across Vd = 0 (step 0.1 mV)", kink)
show("loop drain charge, true differential", loop_true * 1e15, "fC")
show("loop drain charge, reciprocal gate-drain capacitor alone", loop_reciprocal * 1e15, "fC")
show("same in electrons per cycle", loop_reciprocal / q)
show("transit time (channel charge / current)", on.charge[0] / on.I * 1e12, "ps")
show("intrinsic cut-off frequency", f_T * 1e-9, "GHz")
print(f"quasi-static error of gate-to-drain admittance: {100*quasi_static_error(f_T/10):.3f} % "
      f"at a tenth of cut-off, {100*quasi_static_error(f_T):.2f} % at cut-off")
print(f"velocity saturation ({v_sat*100:.0e} cm/s): current factor {I_vsat/on.I:.4f}")
print(f"contacts ({R_contact*W*1e6:g} ohm um each): current factor {I_contact/on.I:.4f}")
print(f"traps ({D_it*1e-4:.0e} /eV cm2): subthreshold swing factor {1+q*D_it/C_ox:.4f}")
print(f"upper valleys ({upper_offset} eV up, DOS ratio {dos_ratio:.1f}): "
      f"added charge at fixed band edge {100*upper_share:.3f} %")
show("channel-average self-heating in on state (90 nm SiO2 plus interface)", heating, "K")
print(f"at {T_hot:g} K: leakage at Vg -0.3 V times {leak_ratio:.3f}, "
      f"ideal swing {np.log(10)*kB*T_hot/q*1e3:.2f} mV/dec")
show("oxide field at source, on state", Qc * on.us / (k_ox * K.epsilon_0) * 1e-8, "MV/cm")
print(f"nondegenerate backscattering mean free path {free_path*1e9:.3f} nm, share of L {100*free_path/L:.3f} %")
print(f"thin-oxide formula for scale length (too short here) {scale_length*1e9:.3f} nm, "
      f"(scale/L)^2 {(scale_length/L)**2:.2e}")
show("L where tunnelling factor at barrier foot equals thermal factor (0.3 eV barrier)", L_tunnel * 1e9, "nm")
print("tests ok")
```

Running it gives:

```
inputs: mass 0.5 m_e, degeneracy 4, T 300 K, k_ox 16, t_ox 4 nm
inputs: mobility 50 cm2/Vs, L 500 nm, W 1 um, on bias Vg 1 V, Vd 0.5 V
thermal voltage: 25.852 mV
oxide capacitance: 3.5417 uF/cm2
quantum capacitance C_q: 66.928 uF/cm2
ratio c = C_q/C_ox: 18.897
charge unit Qc: 1.7302 uC/cm2
density unit Qc/q: 1.0799e+13 1/cm2
series capacitance of oxide and C_q: 3.3637 uF/cm2
Newton steps for 1e-11 relative accuracy: 6; Gauss nodes: 12
gate voltage where u = 1/c (charging): -0.04944 V
gate voltage where u = 1 (degeneracy): 0.50253 V
Vg[V] | n_source[1/cm2] | I[uA] | swing[mV/dec] | Boltzmann swing[mV/dec] | Boltzmann I / I | (D/mu)/phi at source
-0.30 | 9.8523e+07 | 4.0811e-05 | 59.53 | 59.53 | 1.0000 | 1.0000
-0.10 | 1.6714e+11 | 7.9621e-02 | 68.46 | 68.28 | 1.0034 | 1.0078
 0.00 | 1.2157e+12 | 1.0535e+00 | 124.54 | 124.00 | 1.0138 | 1.0573
 0.20 | 4.7588e+12 | 1.0406e+01 | 314.26 | 313.46 | 1.0219 | 1.2365
 0.50 | 1.0748e+13 | 4.6488e+01 | 700.91 | 698.99 | 1.0255 | 1.5788
 1.00 | 2.1078e+13 | 1.2734e+02 | 1771.61 | 1765.03 | 1.0287 | 2.2749
on state: u_source 1.95177, u_drain 0.99523, M 29.7617
on charges gate, source, drain: [13.1824 -7.2671 -5.9153] fC
on conductances dI/dVg, dI/dVs, dI/dVd: [ 165.503 -337.7    172.197] uS
on capacitances, gate row (by Vg, Vs, Vd): [16.0027 -9.8193 -6.1834] fF
on capacitances, source row (by Vg, Vs, Vd): [-8.0623  6.2342  1.8281] fF
on capacitances, drain row (by Vg, Vs, Vd): [-7.9404  3.5851  4.3553] fF
C_DS/C_SD from continuity equation: 1.9611
Q_source/Q_drain density ratio: 1.9611
largest relative capacitance gap, model to continuity equation: 1.2735e-05
relative slope jump of capacitances across Vd = 0 (step 0.1 mV): 0.0006557
loop drain charge, true differential: 1.3319e-14 fC
loop drain charge, reciprocal gate-drain capacitor alone: -2.2718 fC
same in electrons per cycle: -14179
transit time (channel charge / current): 103.52 ps
intrinsic cut-off frequency: 1.646 GHz
quasi-static error of gate-to-drain admittance: 0.029 % at a tenth of cut-off, 2.65 % at cut-off
velocity saturation (3e+06 cm/s): current factor 0.8571
contacts (500 ohm um each): current factor 0.7969
traps (1e+12 /eV cm2): subthreshold swing factor 1.0452
upper valleys (0.2 eV up, DOS ratio 4.2): added charge at fixed band edge 0.567 %
channel-average self-heating in on state (90 nm SiO2 plus interface): 16.675 K
at 358 K: leakage at Vg -0.3 V times 9.328, ideal swing 71.03 mV/dec
oxide field at source, on state: 2.3838 MV/cm
nondegenerate backscattering mean free path 3.398 nm, share of L 0.680 %
thin-oxide formula for scale length (too short here) 1.561 nm, (scale/L)^2 9.75e-06
L where tunnelling factor at barrier foot equals thermal factor (0.3 eV barrier): 2.9242 nm
tests ok
```
